# Do positive and negative oxide charges scatter channel electrons equally?: test program

```python
# Result under test: for a 2D electron scattered by U(r) = 2mV/hbar^2 = -Z w(r),
# the transport cross section is sigma(Z) = Z^2 S2 + Z^3 S3 + ..., so charges
# +Z (attractive) and -Z (repulsive) differ by an odd term absent from first Born.
# delta_m = Z a_m + Z^2 b_m + ... are the phase shifts for angular momentum m.
# S2 = (4/k) sum (a_m-a_{m+1})^2,
# S3 = (8/k) sum (a_m-a_{m+1})(b_m-b_{m+1}), with m = 0, 1, 2, ...
# Lengths are in nm, wave numbers in 1/nm, energies in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, solve_ivp, trapezoid
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import jv, yv, jvp, yvp, j0, ai_zeros

# ---------- parameters (rough typical values for a silicon gate stack) ----------
m_t, m_l = 0.19, 0.916            # silicon masses / free-electron mass
eps_si, eps_il, eps_hk = 11.7, 3.9, 20.0
eps_mean = 0.5 * (eps_si + eps_il)
t_il, depth, t_hk = 1.0, 1.5, 2.0  # interlayer, sheet depth, HfO2 thickness
dist = t_il + depth
degeneracy = 4                    # two spins times two valleys
n_main = 0.05                     # electrons per nm^2
n_imp = 0.01                      # charged centres per nm^2
hb2_2m0 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
hb2_2m = hb2_2m0 / m_t
a_star = (4 * np.pi * sc.epsilon_0 * eps_mean * sc.hbar**2
          / (m_t * sc.m_e * sc.e**2) * 1e9)
q_s = degeneracy / a_star
k_f = np.sqrt(4 * np.pi * n_main / degeneracy)
e_f = hb2_2m * k_f**2

# ---------- radial grid r = r_max x^2 and numerical tools ----------
n_step, r_max, m_max = 1500, 120.0, 14
x = np.linspace(1 / n_step, 1, 2 * n_step - 1)
dx = x[1] - x[0]
r = r_max * x**2
drdx = 2 * r_max * x
lag_x, lag_w = np.polynomial.laguerre.laggauss(30)


def screened(radius, qs):
    """Real-space profile w(r) of a linearly screened remote unit charge."""
    height = dist + lag_x / qs
    rad = np.asarray(radius, dtype=float)[..., None]
    return (2 / (a_star * qs)) * np.sum(
        lag_w * height / (rad**2 + height**2)**1.5, axis=-1)


def tables(k, top=m_max):
    arg = r[:, None, None] * np.atleast_1d(k)[None, :, None]
    orders = np.arange(top + 1)
    return jv(orders, arg), yv(orders, arg)


def phase_shifts(charges, w, J, Y):
    """Runge-Kutta solution of the phase equation; axes: charge, k, m."""
    z = np.reshape(np.array(charges, dtype=float), (-1, 1, 1))
    g = 0.5 * np.pi * r * w * drdx
    delta = np.zeros((len(z),) + J.shape[1:])
    h = 2 * dx

    def slope(j, d):
        return z * g[j] * (J[j] * np.cos(d) - Y[j] * np.sin(d))**2

    for j in range(0, len(r) - 1, 2):
        s1 = slope(j, delta)
        s2 = slope(j + 1, delta + 0.5 * h * s1)
        s3 = slope(j + 1, delta + 0.5 * h * s2)
        s4 = slope(j + 2, delta + h * s3)
        delta = delta + h * (s1 + 2 * s2 + 2 * s3 + s4) / 6
    return delta


def transport(k, delta):
    return 4 / k * np.sum(np.sin(np.diff(delta, axis=-1))**2, axis=-1)


def born_terms(w, J, Y):
    weight = (r * w * drdx)[:, None, None]
    inner = cumulative_trapezoid(weight * J**2, dx=dx, axis=0, initial=0)
    a = 0.5 * np.pi * inner[-1]
    b = -0.5 * np.pi**2 * trapezoid(weight * J * Y * inner, dx=dx, axis=0)
    return a, b


def series(k, a, b):
    da, db = np.diff(a, axis=-1), np.diff(b, axis=-1)
    return 4 / k * np.sum(da**2, axis=-1), 8 / k * np.sum(da * db, axis=-1)


# ---------- main phase shifts and density scan ----------
densities = np.array([0.005, 0.01, 0.02, n_main, 0.10])
k_scan = np.sqrt(4 * np.pi * densities / degeneracy)
J_scan, Y_scan = tables(k_scan)
w_main = screened(r, q_s)
d_scan = phase_shifts([1, -1], w_main, J_scan, Y_scan)
s_scan = transport(k_scan, d_scan)
a_scan, b_scan = born_terms(w_main, J_scan, Y_scan)
S2_scan, S3_scan = series(k_scan, a_scan, b_scan)
i0 = 3
J_f, Y_f = J_scan[:, i0:i0 + 1], Y_scan[:, i0:i0 + 1]
d_main, s_main = d_scan[:, i0], s_scan[:, i0]
a_main, b_main = a_scan[i0], b_scan[i0]
S2, S3 = S2_scan[i0], S3_scan[i0]

# real-space potential against its defining Hankel integral
for rad in (0.0, 3.0, 9.0):
    direct = 2 / a_star * quad(
        lambda q: q * np.exp(-q * dist) * j0(q * rad) / (q + q_s),
        0, 15, limit=300)[0]
    assert abs(direct / screened(rad, q_s) - 1) < 1e-5

# phase equation against direct integration of the radial Schroedinger equation
for iz, charge in enumerate((1, -1)):
    for m in (0, 1, 2):
        def radial(rad, y):
            return [y[1], -y[1] / rad
                    - (k_f**2 - m**2 / rad**2 + charge * screened(rad, q_s)) * y[0]]
        start = 1e-3
        sol = solve_ivp(radial, (start, r_max), [start**m, m * start**(m - 1.0)],
                        method='DOP853', rtol=1e-9, atol=1e-14)
        log_d = sol.y[1, -1] / sol.y[0, -1]
        arg = k_f * r_max
        direct = np.arctan2(k_f * jvp(m, arg) - log_d * jv(m, arg),
                            k_f * yvp(m, arg) - log_d * yv(m, arg))
        assert abs(np.sin(direct - d_main[iz, m])) < 1e-4

# transport formula against the angular integral of the scattering amplitude
theta = 2 * np.pi * np.arange(400) / 400
for iz in range(2):
    wave = np.exp(1j * d_main[iz]) * np.sin(d_main[iz])
    amp = wave[0] + 2 * np.cos(np.outer(theta, np.arange(1, m_max + 1))) @ wave[1:]
    angular = 2 * np.pi * np.mean(
        2 / (np.pi * k_f) * abs(amp)**2 * (1 - np.cos(theta)))
    assert abs(angular / s_main[iz] - 1) < 1e-3


# first Born sum against the momentum-space Born integral
def born_angle(t):
    q = 2 * k_f * np.sin(t / 2)
    wq = 4 * np.pi * np.exp(-q * dist) / (a_star * (q + q_s))
    return (1 - np.cos(t)) * wq**2 / (8 * np.pi * k_f)


S2_momentum = 2 * quad(born_angle, 0, np.pi)[0]
assert abs(S2_momentum / S2 - 1) < 0.005

# second-order phases and cubic cross section against small-charge solutions
z_small = 0.05
d_small = phase_shifts([z_small, -z_small], w_main, J_f, Y_f)[:, 0]
even_phase = (d_small[0] + d_small[1]) / (2 * z_small**2)
assert np.max(abs(even_phase - b_main)) < 1e-4
s_small = transport(k_f, d_small)
odd_small = (s_small[0] - s_small[1]) / (2 * z_small**3)
assert abs(odd_small - S3) < 0.02 * abs(S3) + 0.001 * S2

# low-energy logarithm of the second-order s-wave phase
k_low = np.array([0.001, 0.002])
b_low = born_terms(w_main, *tables(k_low, 1))[1][:, 0]
slope_low = (b_low[1] - b_low[0]) / np.log(2)
moment = trapezoid(w_main * r * drdx, dx=dx)
slope_formula = -0.5 * np.pi * moment**2
assert abs(slope_low / slope_formula - 1) < 0.01


# change of sign of the cubic term
def cubic_ratio(k):
    a, b = born_terms(w_main, *tables(k))
    two, three = series(k, a[0], b[0])
    return three / two


assert cubic_ratio(0.05) > 0 > cubic_ratio(0.8)
k_cross = brentq(cubic_ratio, 0.05, 0.8, xtol=1e-4)
n_cross = degeneracy * k_cross**2 / (4 * np.pi)
assert np.max(abs(s_scan[0] / s_scan[1] - 1)) > 0.03

# unscreened Coulomb exception: k = 1, eta = 0.5; cut-off error is O(eta/(k r_max))
eta = 0.5
d_coul = phase_shifts([1, -1], 2 * eta / r, *tables(1.0, 1))[:, 0]
coul_diff = d_coul[:, 0] - d_coul[:, 1]
assert np.max(abs(coul_diff - np.array([1, -1]) * np.arctan(2 * eta))) < 0.01
half = np.arange(200000) + 0.5
coul_sum = 4 * np.sum(np.sin(np.arctan(eta / half))**2)
assert abs(coul_sum / (2 * np.pi * eta * np.tanh(np.pi * eta)) - 1) < 1e-4

# ---------- neglected effects: general profiles from momentum space ----------
g1, v1 = np.polynomial.legendre.leggauss(200)
g2, v2 = np.polynomial.legendre.leggauss(800)
q_top = 10.0
q_grid = np.concatenate([k_f * (g1 + 1),
                         2 * k_f + 0.5 * (q_top - 2 * k_f) * (g2 + 1)])
q_weight = np.concatenate([k_f * v1, 0.5 * (q_top - 2 * k_f) * v2])
hankel = j0(np.outer(r, q_grid))


def to_real(wq):
    return hankel @ (q_weight * q_grid * wq) / (2 * np.pi)


def pair(w):
    return transport(k_f, phase_shifts([1, -1], w, J_f, Y_f)[:, 0])


wq_main = 4 * np.pi * np.exp(-q_grid * dist) / (a_star * (q_grid + q_s))
assert np.max(abs(to_real(wq_main) - w_main)) < 1e-5 * w_main[0]

# static Lindhard response: identical to Thomas-Fermi up to 2 k_F, so S2 should
# equal the Thomas-Fermi value; sigma+, sigma- and S2 come out about 0.3% too high
# here, so their last printed digits are not converged
response = 1 - np.sqrt(np.maximum(0, 1 - (2 * k_f / q_grid)**2))
w_lind = to_real(4 * np.pi * np.exp(-q_grid * dist)
                 / (a_star * (q_grid + q_s * response)))
s_lind = pair(w_lind)
a_l, b_l = born_terms(w_lind, J_f, Y_f)
S2_lind, S3_lind = series(k_f, a_l[0], b_l[0])
assert abs(S2_lind / S2 - 1) < 0.02

# finite layer thickness: density b^3 z^2 exp(-bz)/2 with mean depth 3/b
b_fh = 3 / depth


def self_factor(q):
    u = q / b_fh
    return (8 + 9 * u + 3 * u**2) / (8 * (1 + u)**3)


def rho(z):
    return 0.5 * b_fh**3 * z**2 * np.exp(-b_fh * z)


double = 2 * dblquad(lambda z2, z1: rho(z1) * rho(z2) * np.exp(-0.7 * (z1 - z2)),
                     0, 20, 0, lambda z1: z1)[0]
assert abs(double / self_factor(0.7) - 1) < 1e-5
s_thick = pair(to_real(4 * np.pi * np.exp(-q_grid * t_il) / (1 + q_grid / b_fh)**3
                      / (a_star * (q_grid + q_s * self_factor(q_grid)))))


def stack(q, e1, e2, e3, gate):
    """Solve flux balance at the sheet, silicon surface and charged interface."""
    A = np.zeros((len(q), 3, 3))
    A[:, 0, 0] = e1 * q + 2 * eps_mean * q_s
    for i, (eps, thick) in enumerate(((e1, depth), (e2, t_il), (e3, gate))):
        own, cross = eps * q / np.tanh(q * thick), eps * q / np.sinh(q * thick)
        A[:, i, i] += own
        if i < 2:
            A[:, i + 1, i + 1] += own
            A[:, i, i + 1] -= cross
            A[:, i + 1, i] -= cross
    source = np.zeros((len(q), 3, 1))
    source[:, 2, 0] = 8 * np.pi * eps_mean / a_star
    return np.linalg.solve(A, source)[:, 0, 0]


q_test = np.linspace(0.3, 3, 10)
uniform = stack(q_test, eps_mean, eps_mean, eps_mean, 60.0)
expected = 4 * np.pi * np.exp(-q_test * dist) / (a_star * (q_test + q_s))
assert np.max(abs(uniform / expected - 1)) < 1e-8
s_stack = pair(to_real(stack(q_grid, eps_si, eps_il, eps_hk, t_hk)))


# Friedel sum: screening electrons gathered (or expelled), per unit charge
def displaced(charge, qs):
    w = screened(r, qs)
    delta = phase_shifts([charge], w, J_f, Y_f)[0, 0]
    a = born_terms(w, J_f, Y_f)[0][0]
    mult = np.where(np.arange(m_max + 1) == 0, 1, 2)
    total = charge * np.pi / (a_star * qs) + np.sum(mult * (delta - charge * a))
    return charge * degeneracy * total / np.pi


friedel_raw = [displaced(c, q_s) for c in (1, -1)]
q_adj = [brentq(lambda q: displaced(c, q) - 1, 0.5 * q_s, 1.8 * q_s, xtol=1e-4)
         for c in (1, -1)]
s_friedel = [pair(screened(r, q_adj[i]))[i] for i in range(2)]

# 300 K: thermal average and long-wavelength thermal screening, one subband
temp = 300.0
kt = sc.k * temp / sc.e
mu_chem = kt * np.log(np.expm1(e_f / kt))
q_hot = q_s * (1 - np.exp(-e_f / kt))
ge, ve = np.polynomial.legendre.leggauss(16)
e_top = mu_chem + 10 * kt
energy, e_weight = 0.5 * e_top * (ge + 1), 0.5 * e_top * ve
fermi = 1 / (1 + np.exp((energy - mu_chem) / kt))
thermal = e_weight * energy * fermi * (1 - fermi) / kt
assert abs(np.sum(thermal) / e_f - 1) < 0.01
k_hot = np.sqrt(energy / hb2_2m)
s_hot = transport(k_hot, phase_shifts([1, -1], screened(r, q_hot), *tables(k_hot)))
mob_unit = sc.e / (sc.hbar * n_imp * 1e18) * 1e4     # cm^2/(V s)
mob_cold = mob_unit / (k_f * s_main)
mob_hot = mob_unit * np.sum(thermal / (k_hot * s_hot), axis=1) / np.sum(thermal)

# higher subbands in a triangular well with the mean inversion field
field = sc.e * n_main * 1e18 / (2 * eps_si * sc.epsilon_0) * 1e-9   # V/nm
zeros = -ai_zeros(2)[0]
level = [zeros[0] * (hb2_2m0 / m_l * field**2)**(1 / 3),
         zeros[1] * (hb2_2m0 / m_l * field**2)**(1 / 3),
         zeros[0] * (hb2_2m0 / m_t * field**2)**(1 / 3)]
gap = np.array(level) - level[0]
dos = np.array([2 * m_t, 2 * m_t, 4 * np.sqrt(m_t * m_l)]) / (2 * np.pi * hb2_2m0)


def occupation(mu):
    return dos * kt * np.logaddexp(0, (mu - gap) / kt)


mu_multi = brentq(lambda mu: np.sum(occupation(mu)) - n_main, -0.5, 0.5)
upper_fraction = np.sum(occupation(mu_multi)[1:]) / n_main

# ---------- printed numbers ----------
print(f"masses m_t, m_l: {m_t}, {m_l} m0; spin-valley degeneracy {degeneracy}")
print(f"permittivities Si, SiO2, HfO2, mean: {eps_si}, {eps_il}, {eps_hk}, {eps_mean:.2f}")
print(f"interlayer {t_il} nm, sheet depth {depth} nm, distance d {dist} nm")
print(f"electron density {n_main*1e14:.2e}, charge density {n_imp*1e14:.2e} cm^-2")
print(f"effective Bohr radius {a_star:.4f} nm, q_s {q_s:.4f} 1/nm")
print(f"k_F {k_f:.4f} 1/nm, Fermi energy {e_f*1e3:.2f} meV")
print(f"potential magnitude at r=0: {hb2_2m*screened(0, q_s)*1e3:.2f} meV")
for m in range(4):
    print(f"m={m}: delta(+) {d_main[0,m]:.5f}, delta(-) {d_main[1,m]:.5f},"
          f" a {a_main[m]:.5f}, b {b_main[m]:.5f} rad")
print(f"S2 partial waves {S2:.5f}, momentum-space Born {S2_momentum:.5f} nm")
print(f"S3 formula {S3:.5f}, from Z=+-{z_small} phases {odd_small:.5f} nm")
print(f"sigma attractive {s_main[0]:.5f}, repulsive {s_main[1]:.5f} nm")
print(f"half difference at unit charge {(s_main[0]-s_main[1])/2:.5f} nm")
print(f"ratio sigma(+)/sigma(-) {s_main[0]/s_main[1]:.4f}")
print(f"cold mobility: attractive {mob_cold[0]:.0f}, repulsive {mob_cold[1]:.0f} cm^2/(V s)")
print("density scan: n (cm^-2), k_F (1/nm), sigma+, sigma- (nm), ratio, S3/S2")
for i, n in enumerate(densities):
    print(f"  {n*1e14:.1e}  {k_scan[i]:.4f}  {s_scan[0,i]:.4f}  {s_scan[1,i]:.4f}"
          f"  {s_scan[0,i]/s_scan[1,i]:.4f}  {S3_scan[i]/S2_scan[i]:.4f}")
print(f"S3 changes sign at k {k_cross:.4f} 1/nm, n {n_cross*1e14:.3e} cm^-2")
print(f"low-k slope db0/dln k: numerical {slope_low:.5f}, formula {slope_formula:.5f} rad")
print(f"Coulomb eta={eta}: delta0-delta1 {coul_diff[0]:.4f} (+), {coul_diff[1]:.4f} (-),"
      f" limit {np.arctan(2*eta):.4f} rad")
print(f"Coulomb k*sigma from sum, either sign: {coul_sum:.5f} (dimensionless)")
print("neglected effects: sigma+, sigma- (nm), ratio sigma+/sigma-")
for name, values in (("Friedel-adjusted", s_friedel), ("Lindhard", s_lind),
                     ("finite thickness", s_thick), ("stack and gate", s_stack)):
    print(f"  {name}: {values[0]:.5f}, {values[1]:.5f}, {values[0]/values[1]:.4f}")
print(f"screening charge / impurity charge: {friedel_raw[0]:.4f} (+), {friedel_raw[1]:.4f} (-)")
print(f"Friedel-adjusted q_s: {q_adj[0]:.4f} (+), {q_adj[1]:.4f} (-) 1/nm")
print(f"Lindhard profile: S2 {S2_lind:.5f}, S3 {S3_lind:.5f} nm")
print(f"at {temp:.0f} K: kT {kt*1e3:.2f} meV, thermal q_s {q_hot:.4f} 1/nm")
print(f"300 K mobility: attractive {mob_hot[0]:.0f}, repulsive {mob_hot[1]:.0f} cm^2/(V s)")
print(f"300 K mobility ratio repulsive/attractive: {mob_hot[1]/mob_hot[0]:.4f}")
print(f"inversion field {field*10:.3f} MV/cm; HfO2 thickness {t_hk} nm")
print(f"next subbands above lowest: {gap[1]*1e3:.1f}, {gap[2]*1e3:.1f} meV")
print(f"fraction in higher subbands at 300 K: {upper_fraction:.3f}")
print(f"k_F times mean free path: {k_f/(n_imp*s_main[0]):.1f} (+),"
      f" {k_f/(n_imp*s_main[1]):.1f} (-)")
print("no test failed")
```

Printed output:

```
masses m_t, m_l: 0.19, 0.916 m0; spin-valley degeneracy 4
permittivities Si, SiO2, HfO2, mean: 11.7, 3.9, 20.0, 7.80
interlayer 1.0 nm, sheet depth 1.5 nm, distance d 2.5 nm
electron density 5.00e+12, charge density 1.00e+12 cm^-2
effective Bohr radius 2.1724 nm, q_s 1.8413 1/nm
k_F 0.3963 1/nm, Fermi energy 31.50 meV
potential magnitude at r=0: 11.62 meV
m=0: delta(+) 0.22413, delta(-) -0.23549, a 0.23084, b -0.00584 rad
m=1: delta(+) 0.11555, delta(-) -0.11008, a 0.11283, b 0.00274 rad
m=2: delta(+) 0.05414, delta(-) -0.05241, a 0.05326, b 0.00086 rad
m=3: delta(+) 0.02871, delta(-) -0.02824, a 0.02847, b 0.00023 rad
S2 partial waves 0.18441, momentum-space Born 0.18441 nm
S3 formula -0.01782, from Z=+-0.05 phases -0.01781 nm
sigma attractive 0.16493, repulsive 0.19909 nm
half difference at unit charge -0.01708 nm
ratio sigma(+)/sigma(-) 0.8284
cold mobility: attractive 23243, repulsive 19254 cm^2/(V s)
density scan: n (cm^-2), k_F (1/nm), sigma+, sigma- (nm), ratio, S3/S2
  5.0e+11  0.1253  6.4241  3.7218  1.7261  0.3226
  1.0e+12  0.1772  2.5005  1.9764  1.2652  0.1323
  2.0e+12  0.2507  0.8526  0.8675  0.9828  -0.0088
  5.0e+12  0.3963  0.1649  0.1991  0.8284  -0.0966
  1.0e+13  0.5605  0.0416  0.0495  0.8405  -0.0877
S3 changes sign at k 0.2441 1/nm, n 1.896e+12 cm^-2
low-k slope db0/dln k: numerical -0.37453, formula -0.37304 rad
Coulomb eta=0.5: delta0-delta1 0.7841 (+), -0.7847 (-), limit 0.7854 rad
Coulomb k*sigma from sum, either sign: 2.88131 (dimensionless)
neglected effects: sigma+, sigma- (nm), ratio sigma+/sigma-
  Friedel-adjusted: 0.16455, 0.20047, 0.8208
  Lindhard: 0.17426, 0.19155, 0.9097
  finite thickness: 0.35898, 0.40748, 0.8810
  stack and gate: 0.02506, 0.02633, 0.9519
screening charge / impurity charge: 1.0015 (+), 0.9959 (-)
Friedel-adjusted q_s: 1.8441 (+), 1.8336 (-) 1/nm
Lindhard profile: S2 0.18499, S3 -0.00893 nm
at 300 K: kT 25.85 meV, thermal q_s 1.2968 1/nm
300 K mobility: attractive 51644, repulsive 43706 cm^2/(V s)
300 K mobility ratio repulsive/attractive: 0.8463
inversion field 0.387 MV/cm; HfO2 thickness 2.0 nm
next subbands above lowest: 69.3, 63.9 meV
fraction in higher subbands at 300 K: 0.385
k_F times mean free path: 240.3 (+), 199.1 (-)
no test failed
```
